# Why an erfc tracer profile does not prove concentration-independent zinc diffusion: a numerical check

```python
"""Test: tracer Zn in uniformly Zn-doped GaAs has an erfc profile even though
its diffusivity D* depends on the total Zn concentration C0.

Kick-out: Zn_i(j+) <-> Zn_s(-) + I(2+) + (j-1) holes.
Zn_s: immobile substitutional Zn; Zn_i: mobile interstitial Zn;
I: gallium self-interstitial; p: hole density; ni: intrinsic density.
Claims: D* varies as p**(j+1), and chemical diffusion has
D_chem = D* (1 + C/sqrt(C**2+4 ni**2)) when I is equilibrated and
zinc exchange is fast enough to keep local reaction equilibrium.
The full kinetics of two isotopes are integrated; neither law is inserted.
Scaled units: concentration C_REF, time ANNEAL, length sqrt(D_REF*ANNEAL).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import erfc, expit

C_REF = 1e19          # cm^-3
D_REF = 1e-11         # cm^2/s
ANNEAL = 3600.0       # s
TEMPERATURE = 1173.0  # K
NI = 0.02             # intrinsic density / C_REF
ZI_FRACTION = 1e-4    # Zn_i / Zn_s at C_REF
I_FRACTION = 1e-4     # I / Zn_s at C_REF
EXCHANGES = 5000.0    # kick-outs per Zn atom at C_REF in one anneal
FAST_I, SLOW_I = 200.0, 0.1  # scaled D_I*C_I at C_REF
UM = np.sqrt(D_REF * ANNEAL) * 1e4


def holes(net_acceptors):
    return 0.5 * (net_acceptors + np.sqrt(net_acceptors**2 + 4 * NI**2))


P_REF = holes(1.0)


def equilibrium(zinc, charge):
    """Mass-action equilibrium including charge of the minority species."""
    p = holes(zinc)
    for _ in range(60):
        self_int = I_FRACTION * (p / P_REF)**2
        zn_int = (ZI_FRACTION / I_FRACTION * zinc * self_int
                  * (p / P_REF)**(charge - 1))
        p = holes(zinc - charge * zn_int - 2 * self_int)
    return zn_int, self_int, p


def simulate(background, surface, charge=1, exchanges=EXCHANGES,
             i_transport=FAST_I, cells=120, length=7.0):
    """Return x, old substitutional Zn and tracer substitutional Zn."""
    dx = length / cells
    x = (np.arange(cells) + 0.5) * dx
    kick_rate = exchanges / ZI_FRACTION
    diffusion = np.array([1 / ZI_FRACTION, 1 / ZI_FRACTION,
                          i_transport / I_FRACTION])
    charges = np.array([charge, charge, 2])
    zi_bulk, i_bulk, _ = equilibrium(background, charge)
    zi_surf, i_surf, p_surf = equilibrium(surface, charge)
    edge = np.array([[0.0, zi_surf, i_surf]])
    start = np.tile([background, 0.0, zi_bulk, 0.0, i_bulk], cells)
    spacing = np.full((cells, 1), dx)
    spacing[0] = dx / 2

    def rates(_, flat):
        y = flat.reshape(cells, 5)
        subst, mobile = y[:, :2], y[:, 2:]
        p = holes(subst.sum(axis=1) - mobile @ charges)
        capture = (ZI_FRACTION / I_FRACTION * mobile[:, 2]
                   * (p / P_REF)**(charge - 1))
        reaction = kick_rate * (mobile[:, :2] - subst * capture[:, None])
        # Flux = -D p**z grad(c/p**z), including the built-in field.
        weight = np.concatenate(([p_surf], p))[:, None]**charges
        activity = np.vstack((edge, mobile)) / weight
        face = 0.5 * (weight[1:] + weight[:-1])
        flux = -diffusion * face * np.diff(activity, axis=0) / spacing
        out = np.empty_like(y)
        out[:, :2] = reaction
        out[:, 2:] = flux / dx
        out[:-1, 2:] -= flux[1:] / dx
        out[:, 2:4] -= reaction
        out[:, 4] += reaction.sum(axis=1)
        return out.ravel()

    tolerance = np.tile([1e-8, 1e-8, 1e-12, 1e-12, 1e-12], cells)
    result = solve_ivp(rates, (0, 1), start, method="LSODA", rtol=1e-5,
                       atol=tolerance, lband=9, uband=9)
    assert result.success, result.message
    final = result.y[:, -1].reshape(cells, 5)
    return x, final[:, 0], final[:, 1]


def fit_erfc(x, fraction):
    def misfit(log_d):
        return np.sum((fraction - erfc(x / (2 * np.exp(log_d / 2))))**2)
    best = minimize_scalar(misfit, bounds=(-6, 6), method="bounded",
                           options={"xatol": 1e-8})
    d = np.exp(best.x)
    return d, np.max(np.abs(fraction - erfc(x / (2 * np.sqrt(d)))))


def depth(x, profile, level):
    return np.interp(level, profile[::-1], x[::-1])


print(f"reference total Zn: {C_REF:.2e} cm^-3")
print(f"reference tracer diffusivity: {D_REF:.2e} cm^2/s")
print(f"anneal time: {ANNEAL:.0f} s; temperature: {TEMPERATURE:.0f} K")
print(f"intrinsic density: {NI*C_REF:.2e} cm^-3")
print(f"diffusion length sqrt(D*t): {UM:.3f} um")
print(f"Zn_i/Zn_s at reference: {ZI_FRACTION:.1e}")
print(f"I/Zn_s at reference: {I_FRACTION:.1e}")
print(f"kick-outs per Zn atom: {EXCHANGES:.0f}")
print(f"interstitial range lambda: {1e3*UM/np.sqrt(EXCHANGES):.1f} nm")

# Matched-background anneals for two possible interstitial charges.
fits, profiles = {}, {}
for charge, backgrounds in ((1, (0.5, 1.0, 2.0)), (2, (1.0, 2.0))):
    for c0 in backgrounds:
        x, old, tracer = simulate(c0, c0, charge,
                                  length=7 * c0**((charge + 1) / 2))
        d, error = fit_erfc(x, tracer / c0)
        predicted = (holes(c0) / P_REF)**(charge + 1)
        assert np.max(np.abs(old + tracer - c0)) < 2e-3 * c0
        assert error < 0.005
        assert abs(d / predicted - 1) < 0.02
        fits[charge, c0], profiles[charge, c0] = d, (x, tracer / c0)
        print(f"j={charge}, C0={c0*C_REF:.1e} cm^-3: fitted D*="
              f"{d*D_REF:.3e} cm^2/s, formula {predicted*D_REF:.3e}")
        print(f"  largest erfc misfit: {error:.5f} of C0")
slope1 = np.log(fits[1, 2.0] / fits[1, 0.5]) / np.log(4)
slope2 = np.log(fits[2, 2.0] / fits[2, 1.0]) / np.log(2)
assert abs(slope1 - 2) < 0.03 and abs(slope2 - 3) < 0.03
same = np.max(np.abs(profiles[1, 1.0][1] - profiles[2, 1.0][1]))
assert same < 0.003
print(f"slope d ln D*/d ln C0: j=1 {slope1:.3f}, j=2 {slope2:.3f}")
print(f"profile difference j=1 vs j=2 at reference: {same:.5f} of C0")

# Chemical in-diffusion into almost undoped crystal.
# Depths near the steep front are reliable to about one cell, 0.04 um.
bulk = 1e-3
x, old, tracer = simulate(bulk, 1.0, cells=120, length=2.5)
chemical = old + tracer
dx = x[1] - x[0]
excess = chemical - bulk
tail = np.cumsum(excess[::-1])[::-1] * dx - excess * dx / 2
gradient = np.gradient(chemical, dx)
inside = (chemical > 0.3) & (chemical < 0.97)
matano = -(x * excess + tail)[inside] / (2 * gradient[inside])
for c in (0.5, 0.7, 0.9):
    measured = np.interp(c, chemical[inside][::-1], matano[::-1])
    formula = ((holes(c) / P_REF)**2
               * (1 + c / np.sqrt(c**2 + 4 * NI**2)))
    assert abs(measured / formula - 1) < 0.05
    print(f"chemical D at {c*C_REF:.1e} cm^-3: Matano "
          f"{measured*D_REF:.3e}, formula {formula*D_REF:.3e} cm^2/s")
xt, ft = profiles[1, 1.0]
for level in (0.5, 0.1, 0.01):
    print(f"depth at {100*level:.0f}% of surface: tracer "
          f"{depth(xt, ft, level)*UM:.2f} um, chemical "
          f"{depth(x, chemical, level)*UM:.2f} um")
ratio_tracer = depth(xt, ft, 0.1) / depth(xt, ft, 0.5)
ratio_chem = depth(x, chemical, 0.1) / depth(x, chemical, 0.5)
assert ratio_chem < 0.75 * ratio_tracer
print(f"depth ratio 10%/50%: tracer {ratio_tracer:.3f}, "
      f"chemical {ratio_chem:.3f}")

# Self-interstitial transport matters only when total Zn changes.
xs, _, ts = simulate(1.0, 1.0, i_transport=SLOW_I)
slow_d, _ = fit_erfc(xs, ts)
xc, oc, tc = simulate(bulk, 1.0, i_transport=SLOW_I, length=2.5)
slow_ratio = depth(xc, oc + tc, 0.5) / depth(x, chemical, 0.5)
assert abs(slow_d / fits[1, 1.0] - 1) < 0.005 and slow_ratio < 0.8
print(f"scaled I transport, fast and slow: {FAST_I:.1f}, {SLOW_I:.1f}")
print(f"slow I / fast I, tracer D*: {slow_d/fits[1, 1.0]:.4f}")
print(f"slow I / fast I, chemical half-depth: {slow_ratio:.3f}")

# Few kick-outs: a uniform background alone does not guarantee erfc.
few = 0.02
reach = 1 / np.sqrt(few)
xe, _, te = simulate(1.0, 1.0, exchanges=few, length=8 * reach)
window = (xe > 0.5 * reach) & (xe < 3 * reach)
fitted_reach = -1 / np.polyfit(xe[window], np.log(te[window]), 1)[0]
assert abs(fitted_reach / reach - 1) < 0.03
print(f"{few:.2f} kick-outs per atom: exponential range "
      f"{fitted_reach*UM:.2f} um, formula {reach*UM:.2f} um")
xm, _, tm = simulate(1.0, 1.0, exchanges=10.0)
_, error_ten = fit_erfc(xm, tm)
print(f"10 kick-outs per atom: erfc misfit {error_ten:.4f} of C0")

# Imperfect matching of source and background.
xm, _, tm = simulate(1.0, 1.2, length=8.0)
d_mismatch, error_mismatch = fit_erfc(xm, tm / 1.2)
print(f"source 20% above background: fitted D* "
      f"{d_mismatch*D_REF:.3e} cm^2/s")
print(f"  erfc misfit: {error_mismatch:.4f} of surface value")

# Mesh convergence.
xg, _, tg = simulate(1.0, 1.0, cells=60)
coarse_d, _ = fit_erfc(xg, tg)
xg, og, tg = simulate(bulk, 1.0, cells=60, length=2.5)
shift_d = coarse_d / fits[1, 1.0] - 1
shift_depth = depth(xg, og + tg, 0.5) / depth(x, chemical, 0.5) - 1
assert abs(shift_d) < 0.02 and abs(shift_depth) < 0.04
print(f"60 vs 120 cells: D* shift {100*shift_d:.2f}%, "
      f"chemical half-depth shift {100*shift_depth:.2f}%")

# Size neglected effects with rough GaAs band and dielectric parameters.
hole_mass, permittivity = 0.5, 13.0
nv = 2 * (2 * np.pi * hole_mass * const.m_e * const.k * TEMPERATURE
          / const.h**2)**1.5 / 1e6


def activity_factor(density):
    def fermi_integral(eta):
        # Substitution energy=y**2 removes the square-root endpoint.
        return 4 / np.sqrt(np.pi) * quad(
            lambda y: y**2 * expit(eta - y**2), 0, 10)[0]
    eta = brentq(lambda e: fermi_integral(e) - density / nv, -12, 5)
    return np.exp(eta) * nv / density


g_low, g_ref, g_high = [activity_factor(c * C_REF) for c in (0.5, 1, 2)]
slope_fd = 2 + 2 * np.log(g_high / g_low) / np.log(4)
print(f"rough hole mass: {hole_mass:.2f} m_e; Nv: {nv:.2e} cm^-3")
print(f"hole activity factor at 1e19, 2e19 cm^-3: "
      f"{g_ref:.3f}, {g_high:.3f}")
print(f"j=1 slope with hole degeneracy: {slope_fd:.3f}")
debye = np.sqrt(permittivity * const.epsilon_0 * const.k * TEMPERATURE
                / (const.e**2 * 2 * NI * C_REF * 1e6)) * 1e9
print(f"intrinsic Debye length (relative permittivity "
      f"{permittivity:.0f}): {debye:.1f} nm")
tracer_mass, natural_mass = 65.0, 65.4
mass_effect = np.sqrt(natural_mass / tracer_mass) - 1
print(f"isotope mass effect, {tracer_mass:.1f} vs {natural_mass:.1f} u: "
      f"{100*mass_effect:.2f}%")
print("finished without a failed check")
```

Output:

```
reference total Zn: 1.00e+19 cm^-3
reference tracer diffusivity: 1.00e-11 cm^2/s
anneal time: 3600 s; temperature: 1173 K
intrinsic density: 2.00e+17 cm^-3
diffusion length sqrt(D*t): 1.897 um
Zn_i/Zn_s at reference: 1.0e-04
I/Zn_s at reference: 1.0e-04
kick-outs per Zn atom: 5000
interstitial range lambda: 26.8 nm
j=1, C0=5.0e+18 cm^-3: fitted D*=2.503e-12 cm^2/s, formula 2.506e-12
  largest erfc misfit: 0.00015 of C0
j=1, C0=1.0e+19 cm^-3: fitted D*=9.988e-12 cm^2/s, formula 1.000e-11
  largest erfc misfit: 0.00007 of C0
j=1, C0=2.0e+19 cm^-3: fitted D*=3.988e-11 cm^2/s, formula 3.998e-11
  largest erfc misfit: 0.00005 of C0
j=2, C0=1.0e+19 cm^-3: fitted D*=9.982e-12 cm^2/s, formula 1.000e-11
  largest erfc misfit: 0.00007 of C0
j=2, C0=2.0e+19 cm^-3: fitted D*=7.936e-11 cm^2/s, formula 7.993e-11
  largest erfc misfit: 0.00004 of C0
slope d ln D*/d ln C0: j=1 1.997, j=2 2.991
profile difference j=1 vs j=2 at reference: 0.00014 of C0
chemical D at 5.0e+18 cm^-3: Matano 4.969e-12, formula 5.004e-12 cm^2/s
chemical D at 7.0e+18 cm^-3: Matano 9.720e-12, formula 9.800e-12 cm^2/s
chemical D at 9.0e+18 cm^-3: Matano 1.602e-11, formula 1.620e-11 cm^2/s
depth at 50% of surface: tracer 1.81 um, chemical 2.28 um
depth at 10% of surface: tracer 4.41 um, chemical 2.87 um
depth at 1% of surface: tracer 6.91 um, chemical 2.94 um
depth ratio 10%/50%: tracer 2.440, chemical 1.261
scaled I transport, fast and slow: 200.0, 0.1
slow I / fast I, tracer D*: 1.0000
slow I / fast I, chemical half-depth: 0.358
0.02 kick-outs per atom: exponential range 13.45 um, formula 13.42 um
10 kick-outs per atom: erfc misfit 0.0141 of C0
source 20% above background: fitted D* 1.436e-11 cm^2/s
  erfc misfit: 0.0219 of surface value
60 vs 120 cells: D* shift -0.11%, chemical half-depth shift -0.02%
rough hole mass: 0.50 m_e; Nv: 6.86e+19 cm^-3
hole activity factor at 1e19, 2e19 cm^-3: 1.053, 1.108
j=1 slope with hole degeneracy: 2.111
intrinsic Debye length (relative permittivity 13): 13.5 nm
isotope mass effect, 65.0 vs 65.4 u: 0.31%
finished without a failed check
```
